\section*{Why Mott-Schottky plots extrapolate to the built-in potential minus kT/e}

\section{Result and conventions}

For a depleted, uniformly doped semiconductor, the straight part of a plot of $1/C^2$ against bias $V$ reaches zero at
\begin{equation}
V_0=V_{\rm bi}-V_T,\qquad V_T=\frac{kT}{e}.
\label{eq:result}
\end{equation}
The shift arises because the depletion edge is not sharp. Majority carriers spill into the depleted side and leave donor charge bare on the neutral side. The resulting double layer carries no net charge but supports a potential step $V_T$. This step does not change with bias, so it moves the intercept and leaves the slope alone.

The derivation is for an n-type semiconductor filling $x>0$, with a metal at $x=0$. The donor density $N_D$ is uniform and, at first, all donors are ionised. Electrons are nondegenerate, holes are negligible, and no insulating layer or bias-dependent interface charge is present. The upward band bending $\psi(x)$, in volts, is zero in the bulk and positive near the contact; it is minus the electrostatic potential measured from the bulk. With $V$ positive in forward bias, its contact value is
\begin{equation}
\psi_s=V_{\rm bi}-V .
\end{equation}
Thus $V_{\rm bi}$ is the total bending at zero bias. $C$ is the differential capacitance per area, measured slowly enough for the space charge to follow the signal. Under reverse bias the current is taken to be so small that electrons in the tail stay in equilibrium with the bulk.

\section{Charge and band bending}

An electron at bending $\psi$ has its energy raised by $e\psi$, so
\begin{equation}
n=N_D e^{-\psi/V_T},\qquad \rho=e(N_D-n).
\end{equation}
The electrostatic potential is $-\psi$, and its second derivative is $-\rho/\varepsilon$. The two minus signs cancel:
\begin{equation}
\psi''=\frac{\rho}{\varepsilon}
=\frac{eN_D}{\varepsilon}\left(1-e^{-\psi/V_T}\right).
\label{eq:poisson}
\end{equation}
Multiply by $\psi'$. The left side becomes $\tfrac12 d(\psi'^2)/dx$, and on the right $\psi'dx=d\psi$. In the bulk both $\psi$ and $\psi'$ vanish, so integration from there to the contact gives, with $E_s=|\psi'(0)|$,
\begin{align}
\frac{E_s^2}{2}
&=\frac{eN_D}{\varepsilon}\int_0^{\psi_s}
\left(1-e^{-\psi/V_T}\right)d\psi \nonumber\\
&=\frac{eN_D}{\varepsilon}
\left[\psi_s-V_T\left(1-e^{-\psi_s/V_T}\right)\right].
\label{eq:first}
\end{align}
The subtracted term comes entirely from the electrons. It is the area under $n/N_D$ plotted against potential.

Integrating Eq.~\eqref{eq:poisson} over $x$ gives the space charge per area, $Q=\int_0^\infty\rho\,dx=-\varepsilon\psi'(0)=\varepsilon E_s$. Hence
\begin{equation}
Q^2=2\varepsilon eN_D
\left[\psi_s-V_T+V_Te^{-\psi_s/V_T}\right].
\label{eq:charge}
\end{equation}
For $\psi_s\gg V_T$ the exponential can be dropped, and
\begin{equation}
\psi_s=\frac{Q^2}{2\varepsilon eN_D}+V_T .
\label{eq:deep}
\end{equation}
A sharp-edged layer with the same charge has only the first term.

There is a mechanical reading. Multiplying Eq.~\eqref{eq:first} by $\varepsilon$ gives, in deep depletion,
\begin{equation}
\frac{\varepsilon E_s^2}{2}=eN_D\psi_s-N_DkT .
\end{equation}
The left side is the net electric force per area on the space charge. The field pulls the donors towards the contact with force $eN_D\psi_s$ and pushes the electrons towards the bulk. The push on the electrons is balanced by their pressure, which falls from $N_DkT$ in the bulk to almost zero at the contact. The shift is therefore the bulk electron pressure divided by $eN_D$.

\section{The tail as a double layer}

The same term can be found in real space. Multiply $\psi''=\rho/\varepsilon$ by $x$ and integrate by parts:
\begin{equation}
\frac1\varepsilon\int_0^\infty x\rho\,dx
=\left[x\psi'-\psi\right]_0^\infty=\psi_s .
\label{eq:moment}
\end{equation}
The band bending is thus the first moment of the charge density divided by $\varepsilon$. Now define a sharp edge that holds the same total charge,
\begin{equation}
W=\frac{Q}{eN_D}.
\end{equation}
The sharp layer contributes
\begin{equation}
\frac1\varepsilon\int_0^W x\,eN_D\,dx
=\frac{eN_DW^2}{2\varepsilon}
=\frac{Q^2}{2\varepsilon eN_D}.
\end{equation}
By Eq.~\eqref{eq:deep}, the difference between the true and the sharp charge must supply the remaining $V_T$. That difference is negative inside $W$, where electrons have spilled in, and positive outside, where the electron density is below $N_D$. The two parts are equal because $W$ was chosen to keep the total charge. If each contains $\sigma$ elementary charges per area and their centroids are a distance $d$ apart, then
\begin{equation}
\frac{e\sigma d}{\varepsilon}=V_T .
\label{eq:dipole}
\end{equation}
The positive part lies deeper, so it increases the first moment. This fixes the sign: a given charge $Q$ needs more band bending than the sharp model predicts.

\section{From charge to the plotted line}

The capacitance is $C=dQ/d\psi_s$, which is positive because $Q$ grows with band bending. Differentiating Eq.~\eqref{eq:charge} gives
\begin{equation}
2QC=2\varepsilon eN_D\left(1-e^{-\psi_s/V_T}\right).
\end{equation}
Solve for $C$, square the reciprocal and insert Eq.~\eqref{eq:charge}:
\begin{equation}
\frac1{C^2}=
\frac{2\left(\psi_s-V_T+V_Te^{-\psi_s/V_T}\right)}
{\varepsilon eN_D\left(1-e^{-\psi_s/V_T}\right)^2}.
\label{eq:full}
\end{equation}
In deep depletion this becomes
\begin{equation}
\frac1{C^2}=\frac{2}{\varepsilon eN_D}
\left(V_{\rm bi}-V-V_T\right),
\label{eq:line}
\end{equation}
which proves Eq.~\eqref{eq:result}.

The tail does not alter the slope because it moves rigidly. With uniform doping, Eq.~\eqref{eq:poisson} does not contain $x$ explicitly. A larger $\psi_s$ uses more of the same decaying solution, displaced into the semiconductor. The double layer travels with the edge and its potential step stays fixed.

This also locates the added charge. A small change in Eq.~\eqref{eq:moment} gives $d\psi_s=\bar x\,dQ/\varepsilon$, where $\bar x$ is the centroid of the charge added by the bias step. Hence $C=\varepsilon/\bar x$. In deep depletion $C=\varepsilon eN_D/Q=\varepsilon/W$, so $\bar x=W$.

\subsection{Near flat band}

The intercept is an extrapolated point. At $V=V_0$ the bending is $V_T$, too small for Eq.~\eqref{eq:line}, and the true $1/C^2$ is not zero. To see the limit, set $y=\psi_s/V_T$ and define the Debye length by $L_D^2=\varepsilon V_T/(eN_D)$. Equation~\eqref{eq:full} then reads
\begin{equation}
\frac1{C^2}=\frac{L_D^2}{\varepsilon^2}\,
\frac{2(y-1+e^{-y})}{(1-e^{-y})^2}.
\end{equation}
For small $y$ the numerator is $y^2-y^3/3+\cdots$ and the denominator is $y^2-y^3+\cdots$. Their ratio is $1+2y/3+\cdots$, so $C\to\varepsilon/L_D$ at flat band.

For large $y$, expansion in $e^{-y}$ gives the relative excess of the true $1/C^2$ over the line as $[2+1/(y-1)]e^{-y}$ to leading order. Evaluated from the full expression, the excess is 13.5\% at a bending of $3V_T$, 1.5\% at $5V_T$ and 0.010\% at $10V_T$. Data with at least $10V_T$ of bending are therefore safe from this error in the present model.

\section{When the tail has another shape}

The argument does not depend on Boltzmann statistics. If the deeply depleted charge density is $eN_D$, integrating the Poisson equation as before gives the shift
\begin{equation}
\Delta=\int_0^\infty
\left(1-\frac{\rho}{eN_D}\right)d\psi .
\label{eq:general}
\end{equation}
For ionised donors and an ideal Fermi gas, the bracket is $n/N_D$. At constant temperature $dp=n\,d\mu$, where $p$ is the electron pressure and $\mu$ the chemical potential measured from the local band edge. Since $d\mu=-e\,d\psi$, the integral is
\begin{equation}
\Delta=\frac{p_{\rm bulk}}{eN_D}
=V_T\frac{F_{3/2}(\eta)}{F_{1/2}(\eta)} ,
\end{equation}
where $\eta$ is the bulk Fermi energy above the band edge divided by $kT$, and the Fermi integrals are normalised to $e^\eta$ in the dilute limit. As a test, the Poisson equation was solved numerically at $\eta=2$ and the line fitted. Its shift was $1.4752V_T$, equal to the pressure ratio to the digits given. Changing the tail changes the intercept by the predicted amount.

A second case is incomplete ionisation. Let $r$ be the bulk ratio of neutral to ionised donors. Mass action makes this ratio proportional to $n$, so at bending $\psi$ it is $re^{-y}$, now with $y=\psi/V_T$. Neutrality in the bulk gives $n_{\rm bulk}=N_D/(1+r)$. Both electrons and neutral donors reduce the charge below $eN_D$, and
\begin{align}
\frac{\Delta}{V_T}
&=\int_0^\infty\left[\frac{e^{-y}}{1+r}
+\frac{re^{-y}}{1+re^{-y}}\right]dy \nonumber\\
&=\frac1{1+r}+\ln(1+r)
=1+\frac{r^2}{2}+\cdots .
\end{align}
The first-order terms cancel: the loss of free electrons is made up by neutral donors. This requires the donors to exchange electrons fast enough to follow the signal. For $r=3$ the numerical solution and the formula both give $1.6363V_T$.

\section{Size of the effect in a silicon carbide diode}

Consider a metal contact on n-type 4H-SiC at 300 K, with rough typical parameters: relative permittivity 10, $N_D=10^{16}\,{\rm cm^{-3}}$, conduction-band density of states $N_c=1.7\times10^{19}\,{\rm cm^{-3}}$ and barrier 1.20 eV. Then $V_T=25.85$ mV. The bulk Fermi level lies below the band edge by
\begin{equation}
V_n=V_T\ln\frac{N_c}{N_D}=0.1923\ {\rm V},
\end{equation}
so $V_{\rm bi}=1.2000-0.1923=1.0077$ V. These digits serve to resolve the shift within the model; the material parameters are not known that well.

The capacitance was found by solving Eq.~\eqref{eq:poisson} on a mesh and differencing the charge, without using Eq.~\eqref{eq:full}. The end points of the bias range give
\begin{align}
V=0:&\quad 1/C^2=1384.25\ {\rm cm^4/\mu F^2},\nonumber\\
V=-10\ {\rm V}:&\quad 1/C^2=15482.59\ {\rm cm^4/\mu F^2}.
\end{align}
The magnitude of the slope is $(15482.59-1384.25)/10=1409.83\ {\rm cm^4/\mu F^2}$ per volt. The line therefore reaches zero at
\begin{equation}
V_0=\frac{1384.25}{1409.83}=0.9819\ {\rm V}.
\end{equation}
A fit to six biases gives the same intercept, 25.85 mV below $V_{\rm bi}$, and returns the input doping. In a separate fit at four bendings from $40V_T$ to $400V_T$, halving the mesh spacing moves the intercept by 0.0003 mV. The last digits of $1/C^2$ carry the error of the differencing step, $\pm0.5\%$ of the bending: Eq.~\eqref{eq:full} gives 1384.26 and 15482.69 and a slope of 1409.84, while the intercept changes by less than 0.001 mV.

At zero bias the equivalent sharp edge is at $W=329.4$ nm, and the Debye length is 37.8 nm. The electron density at $W$ is still $0.55N_D$. The spilled electrons number $2.06\times10^{10}\,{\rm cm^{-2}}$, as do the bared donor charges, and the two centroids are 69.3 nm apart. Inserted in Eq.~\eqref{eq:dipole}, these give
\begin{equation}
\frac{(1.602\times10^{-19})(2.06\times10^{14})
(69.3\times10^{-9})}{10(8.854\times10^{-12})}
\simeq0.0258\ {\rm V},
\end{equation}
with SI units on the left. In the force balance, the pull on the donors is 1614.5 Pa and the field stress 1573.1 Pa. The difference, 41.4 Pa, is the bulk electron pressure.

At $-10$ V the edge has moved to 1101.7 nm. When the two electron profiles are aligned at their edges, they differ by at most $1.4\times10^{-10}N_D$ over the compared range, from six Debye lengths inside the edge to twelve outside. This residue is numerical error and falls by a factor of ten or more when the mesh is halved; in the continuum model the difference is below $10^{-18}N_D$. The computed centroid of the added charge at zero bias is 329.4 nm, equal to $W$.

\section{What real contacts change}

Even a weak doping gradient can move the intercept by a sizeable part of $kT/e$. Let $N=N_D(1+ax)$ and ignore the tail for this estimate. Moving a sharp edge by $dW$ adds charge $eN(W)dW$ at depth $W$, so $d\psi_s=eN(W)W\,dW/\varepsilon$ and
\begin{equation}
\frac{d(1/C^2)}{d\psi_s}
=\frac{1}{\varepsilon^2}\frac{d(W^2)}{d\psi_s}
=\frac{2}{\varepsilon eN(W)} .
\label{eq:gradient}
\end{equation}
Doping that rises with depth makes the plot flatten towards reverse bias. A straight fit then lies above the true curve at zero bending and meets the axis at too large a forward bias. For a rise of only 1\% per micrometre, relative to the doping at the contact, the fit to the same six biases moves by $+10.8$ mV; for an equal fall it moves by $-10.9$ mV. This is about 40\% of $kT/e$, while the local slope changes by only about 0.6\% across the bias range. The gradient is an illustration, and real layers may vary more.

A thin charge-free insulating layer of capacitance $C_i$ per area has another effect. It adds $Q/C_i$ to the total potential drop and $1/C_i$ to the reciprocal capacitance:
\begin{align}
V_{\rm bi}-V&=\frac{Q^2}{2\varepsilon eN_D}+V_T+\frac{Q}{C_i},\\
\frac1{C^2}&=\left(\frac{Q}{\varepsilon eN_D}+\frac1{C_i}\right)^2
\nonumber\\
&=\frac{2(V_{\rm bi}-V-V_T)}{\varepsilon eN_D}+\frac1{C_i^2}.
\end{align}
The plot stays straight, but its intercept rises by $\varepsilon eN_D/(2C_i^2)$. For $C_i=1\ \mu{\rm F/cm^2}$ and the slope found above, this is $1/1409.83$ V, or 0.7 mV. It grows in proportion to doping. In these equations $V_{\rm bi}$ includes the drop across the layer, $Q/C_i$, which is about 50 mV at zero bias in this example and is not band bending. Straightness alone therefore does not prove that the intercept is free of a layer correction.

Other corrections to the example are smaller than the shift:
\begin{itemize}
\item Degeneracy adds 0.003 mV to the shift.
\item The smooth charge density is an average over the contact area: a sphere of radius $L_D$ holds only about two donors. A Debye--H\"uckel estimate of electron correlation lowers the bulk pressure by the fraction $1/(24\pi N_DL_D^3)$ and so the shift by about 0.6 mV.
\item If all donors had a level 0.10 eV deep, a rough value for the deeper nitrogen site, with degeneracy factor 2, 94.9\% would be ionised. If these donors follow the signal, the shift would grow by 0.03 mV; $V_{\rm bi}$ would fall by 1.35 mV.
\item Anisotropic mass enters through $N_c$. A 10\% higher $N_c$ lowers $V_{\rm bi}$ by 2.5 mV at fixed barrier.
\item The peak field at $-10$ V is 0.20 MV/cm, against a rough breakdown field of 2.5 MV/cm. The tunnelling parameter $E_{00}=(\hbar/2)\sqrt{e^2N_D/(m\varepsilon)}$ is 0.93 meV for a mass of 0.4 electron masses, well below $kT$. At $-10$ V, however, the field makes roughly the top 28 meV of the barrier transparent, so tunnelling raises the reverse current by a factor of a few; this affects the current, not the space charge.
\end{itemize}

Image-force lowering is larger, 29 meV at zero bias and 54 meV at $-10$ V with the static permittivity in the image term (36 and 66 meV with an optical permittivity of about 6.6), but it belongs to a different measurement. It lowers the energy maximum that an escaping electron must cross and so affects current. It is not part of the mean potential in Eq.~\eqref{eq:poisson}, and near the metal there are almost no electrons for it to redistribute: at zero bias $n/N_D$ there is about $10^{-17}$. A barrier from current data should therefore be corrected for image lowering before it is compared with one from capacitance.

\section{Reading a measured plot}

Fit the reverse-bias region where the bending exceeds about $10V_T$, and check the local slope. If it drifts, a single straight-line intercept should not be trusted to within $kT/e$. Where the drift comes from the doping alone, Eq.~\eqref{eq:gradient} gives the doping profile, blurred over a few Debye lengths; traps or bias-dependent interface charge can also bend the plot. A constant slope does not rule out such charge: interface states behind an insulating layer that exchange electrons with the semiconductor and follow the steady bias but not the signal can leave the plot nearly straight and still move the intercept by much more than $kT/e$. Series resistance $R$ also escapes the slope check: for total capacitance read in parallel mode at angular frequency $\omega$ it adds about $2\omega^2R^2$ to $1/C^2$, which for the example with area 1 mm$^2$, 60 $\Omega$ and 1 MHz raises the intercept by 20 mV. Holes at the contact lower it when the barrier is high for the gap and the doping is light; for silicon with a 0.85 eV barrier and $10^{14}\,{\rm cm^{-3}}$ donors, with holes in equilibrium with the metal, the change is about 10 mV. If the slope is constant, series resistance and holes are negligible, the electrons are nondegenerate, nearly all donors are ionised, the interface charge is known not to vary with bias, and the voltage across any insulating layer is negligible, add the tail term:
\begin{equation}
V_{\rm bi}=V_0+V_T,\qquad
\frac{\Phi_B}{e}=V_0+V_T+V_n ,
\end{equation}
where $\Phi_B$ is the barrier without image lowering. In the example the second expression gives $0.9819+0.0259+0.1923=1.200$ V, the input barrier. Omitting $V_T$ would make it 26 meV too low. At 500 K the term is 43 mV, and $V_{\rm bi}$ and $V_n$ must be taken at that temperature too.

An error in contact area multiplies every $1/C^2$ by the same factor. It changes the inferred doping but not $V_0$. If $V_n$ is taken from that doping, the barrier still moves, by about 5 meV at 300 K for a 10\% area error.

For an n-type electrode in an electrolyte, let $U$ be the electrode potential and $U_{\rm fb}$ its flat-band value. If the potential drop across the electrolyte side stays fixed, $\psi_s=U-U_{\rm fb}$, and the line reaches zero at $U=U_{\rm fb}+kT/e$. The sign looks reversed because $U$ increases the bending whereas forward bias $V$ reduces it. In both cases the zero lies where the extrapolated band bending is $kT/e$. The numerical output below lists the remaining bias points and mesh values.

\section*{Table of computed values}
\begin{verbatim}
Inputs (rough): T 300 K, eps_r 10, barrier 1.20 eV
Inputs (rough): N_D 1.0e+16 cm^-3, N_c 1.7e+19 cm^-3
kT/e                              25.85 mV
(E_c - E_F)/e in the bulk         0.1923 V
built-in potential V_bi           1.0077 V
Debye length L_D                  37.80 nm
flat-band capacitance eps/L_D     0.2343 uF/cm^2
bias (V), C (uF/cm^2), 1/C^2 (cm^4/uF^2), from the solved profiles:
     0.0  0.026878  1384.25
    -2.0  0.015423  4203.92
    -4.0  0.011932  7023.59
    -6.0  0.010079  9843.25
    -8.0  0.008887  12662.92
   -10.0  0.008037  15482.59
slope of fitted line              -1409.83 cm^4/uF^2 per V
intercept of fitted line          0.9819 V
V_bi - intercept                  25.85 mV
N_D from the slope                1.0000e+16 cm^-3
shift/(kT/e), mesh 0.04 L_D       0.99995
shift/(kT/e), mesh 0.02 L_D       1.00000
shift/(kT/e), mesh 0.01 L_D       1.00001
mesh halving moves intercept by   0.0003 mV
edge W at 0 V                     329.4 nm
edge W at -10 V                   1101.7 nm
centroid of added charge at 0 V   329.4 nm
n/N_D at the edge W               0.5491
electrons spilled inside W        2.060e+10 cm^-2
donor charges bared outside W     2.060e+10 cm^-2
distance between their centroids  69.34 nm
potential step of double layer    25.85 mV
largest tail change 0 to -10 V    1.4e-10 of N_D
pull on donors e N_D V_bi         1614.5 Pa
field stress at contact, 0 V      1573.1 Pa
bulk electron pressure N_D kT     41.4 Pa
1/C^2 above line at bending    3 kT/e  13.511 %
1/C^2 above line at bending    5 kT/e  1.532 %
1/C^2 above line at bending   10 kT/e  0.010 %
Fermi tail, eta=2: shift/(kT/e)   1.4752, pressure 1.4752
frozen tail, r=3: shift/(kT/e)    1.6363, formula 1.6363
degeneracy adds to shift          0.0027 mV
donor level (rough) 0.10 eV: ionised 94.9 %, r 0.0534
  it adds to shift                0.0344 mV
  it lowers V_bi by               1.35 mV
doping +1 % per um moves intercept +10.8 mV
doping -1 % per um moves intercept -10.9 mV
10 % higher N_c lowers V_bi by    2.46 mV
peak field at 0 V, -10 V          0.0596, 0.1994 MV/cm
breakdown field (rough input)     2.5 MV/cm
image lowering at 0 V, -10 V      29.3, 53.6 meV
tunnelling energy E_00 (m=0.4 m_e) 0.93 meV
n/N_D at the contact, 0 V         1.2e-17
kT/e at 500 K                     43.09 mV
\end{verbatim}
